**Operation counts and domain errors for density-fitted exchange**

With $O$ occupied orbitals, $N$ basis functions and $X$ fitting functions, the canonical half-transformation and assembly each take $ON^2X$ multiplications, and the fit takes $ONX(X-1)/2$. The program asserts the per-orbital counts of all four steps by running them on numbers that count their own multiplications. For chains of 12, 18 and 24 H₂ molecules (RHF/6-31G, cc-pVDZ-JKFIT), it asserts that $K$ is unchanged by orbital rotation and that the fitting error is positive semidefinite. On the 12-molecule chain it also asserts that this error shrinks for nested fitting domains and that the loss equals the Coulomb self-energy of the residual. It further asserts that the domain error per added molecule is the same for both lengthenings of the chain, and that the same domain half-width suffices for both. The output shows that domains of nine molecules keep this error below 0.10 meV, while canonical orbitals with the same domains miss 11.1 eV per molecule. For 24 molecules the local build needs 6.9 times fewer multiplications, or 23.6 times fewer with stored metric factors. In a tight-binding model, lengthening the chain from 120 to 240 sites leaves the domain at 10 sites in a gapped chain but enlarges it from 103 to 194 sites in a metallic one.

## Numerical check

```python
"""Density-fitted exchange: quartic with canonical orbitals, linear with domains.

Result under test: K = sum_i (mu i|P) J^-1 (Q|nu i) needs O*N*N*X
multiplications in the half-transformation and again in the assembly, plus
O*N*X*(X-1)/2 in the fit. With localized orbitals of an insulator, domains of
fixed size give a fixed error per added molecule, so the cost grows linearly.
N: basis functions, O: occupied orbitals, X: fitting functions, J: Coulomb
metric. A half-width m means a domain of up to 2m+1 neighbouring molecules.
The system is a chain of H2 molecules (RHF/6-31G, cc-pVDZ-JKFIT fitting).
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import cholesky, eigh, solve_triangular
from scipy.optimize import brentq
from pyscf import gto, scf, df

EV = physical_constants["Hartree energy in eV"][0]
BOND, CELL = 0.75, 2.2          # angstrom
TARGET = 1.0e-4                 # eV per added molecule
LENGTHS = [12, 18, 24]
WIDTHS = range(6)               # domain half-widths examined


class Counted:
    """A number that counts the multiplications it takes part in."""
    total = 0

    def __init__(self, value):
        self.value = float(value)

    def __add__(self, other):
        return Counted(self.value + other.value)

    def __sub__(self, other):
        return Counted(self.value - other.value)

    def __mul__(self, other):
        Counted.total += 1
        return Counted(self.value * other.value)

    def __truediv__(self, other):
        return Counted(self.value / other.value)

    def __pow__(self, power):
        return Counted(self.value ** power)


def factorize(metric):
    factor = np.zeros_like(metric)
    for j in range(len(metric)):
        column = metric[j:, j]
        if j:
            column = column - np.dot(factor[j:, :j], factor[j, :j])
        factor[j:, j] = column / column[0] ** 0.5
    return factor


def forward_substitute(factor, rhs):
    out = np.zeros_like(rhs)
    for p in range(len(rhs)):
        row = rhs[p]
        if p:
            row = row - np.dot(factor[p, :p], out[:p])
        out[p] = row / factor[p, p]
    return out


def step_counts(support, rows, fit):
    """Half-transformation, factorization, solve, assembly for one orbital."""
    return np.array([fit * rows * support, (fit**3 - fit) // 6,
                     rows * fit * (fit - 1) // 2, rows * rows * fit], float)


def build_system(n):
    atoms = []
    for k in range(n):
        atoms += [("H", (0, 0, k * CELL)), ("H", (0, 0, k * CELL + BOND))]
    mol = gto.M(atom=atoms, basis="6-31g", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    canonical = mf.mo_coeff[:, :n]
    z = mol.intor("int1e_r", comp=3)[2]
    rotation = eigh(canonical.T @ z @ canonical)[1]
    aux = df.addons.make_auxmol(mol, "cc-pvdz-jkfit")
    ints = df.incore.aux_e2(mol, aux, "int3c2e", aosym="s1")
    density = canonical @ canonical.T
    return SimpleNamespace(
        n=n, b=mol.nao // n, x=aux.nao // n, canonical=canonical,
        localized=canonical @ rotation, density=density,
        ints=np.ascontiguousarray(ints.transpose(2, 0, 1)),
        metric=aux.intor("int2c2e"), overlap=mol.intor("int1e_ovlp"),
        exact=mf.get_k(mol, density),
        gap=(mf.mo_energy[n] - mf.mo_energy[n - 1]) * EV)


def full_exchange(s, orbitals):
    half = np.tensordot(s.ints, orbitals, (2, 0))
    nfit, nao, nocc = half.shape
    lower = cholesky(s.metric, lower=True)
    fitted = solve_triangular(lower, half.reshape(nfit, -1), lower=True)
    fitted = fitted.reshape(nfit, nao, nocc).transpose(1, 0, 2)
    fitted = fitted.reshape(nao, -1)
    return fitted @ fitted.T


def window(home, m, n, size):
    return slice(max(0, home - m) * size, min(n, home + m + 1) * size)


def domain_exchange(s, orbitals, homes, m_support, m_rows, m_fit):
    result = np.zeros_like(s.density)
    for i, home in enumerate(homes):
        support = window(home, m_support, s.n, s.b)
        rows = window(home, m_rows, s.n, s.b)
        fit = window(home, m_fit, s.n, s.x)
        half = np.dot(s.ints[fit, rows, support], orbitals[support, i])
        fitted = forward_substitute(factorize(s.metric[fit, fit]), half)
        result[rows, rows] += np.dot(fitted.T, fitted)
    return result


def energy(s, k_matrix):
    """Exchange energy per molecule in eV."""
    return -np.sum(s.density * k_matrix) * EV / s.n


def local_counts(n, b, x, m):
    total = np.zeros(4)
    for home in range(n):
        ao, fit = window(home, m, n, b), window(home, m, n, x)
        nao = ao.stop - ao.start
        total += step_counts(nao, nao, fit.stop - fit.start)
    return total


def canonical_counts(n, b, x):
    total = n * step_counts(n * b, n * b, n * x)
    total[1] /= n               # one factorization serves all orbitals
    return total


def model_domain(cells, inter):
    """Sites holding all but 1e-4 of a central localized orbital."""
    hops = np.ones(2 * cells - 1)
    hops[1::2] = inter
    occupied = eigh(-np.diag(hops, 1) - np.diag(hops, -1))[1][:, :cells]
    z = np.arange(2 * cells)
    vectors = eigh(occupied.T @ (z[:, None] * occupied))[1]
    weights = np.sort((occupied @ vectors[:, cells // 2])**2)[::-1]
    return int(np.searchsorted(np.cumsum(weights), 1 - 1e-4)) + 1


# Operation counts, measured by running the steps on self-counting numbers.
rng = np.random.default_rng(1)
wrap = np.vectorize(Counted, otypes=[object])
for L, N, X in [(3, 4, 5), (6, 5, 8)]:
    square = rng.normal(size=(X, X))
    small_metric = wrap(square @ square.T + np.eye(X))
    small_ints, small_c = wrap(rng.normal(size=(X, N, L))), wrap(rng.normal(size=L))
    measured = []
    Counted.total = 0
    small_half = np.dot(small_ints, small_c)
    measured.append(Counted.total)
    Counted.total = 0
    small_factor = factorize(small_metric)
    measured.append(Counted.total)
    Counted.total = 0
    small_fit = forward_substitute(small_factor, small_half)
    measured.append(Counted.total)
    Counted.total = 0
    np.dot(small_fit.T, small_fit)
    measured.append(Counted.total)
    assert np.array_equal(measured, step_counts(L, N, X))

print(f"H2 bond length {BOND:.2f} angstrom, repeat distance {CELL:.2f} angstrom")
print(f"target domain error {TARGET*1e3:.2f} meV per added molecule")

systems, errors = {}, {}
for n in LENGTHS:
    s = systems[n] = build_system(n)
    full = full_exchange(s, s.localized)
    # K is unchanged by rotation of the occupied orbitals.
    assert np.allclose(full, full_exchange(s, s.canonical), atol=1e-8)
    # Full fitting underestimates the exchange matrix, and only slightly.
    fit_error = energy(s, full) - energy(s, s.exact)
    assert eigh(s.exact - full, eigvals_only=True)[0] > -1e-7
    assert 0 <= fit_error < 5e-3
    # Each localized orbital sits on its own molecule.
    values, vectors = eigh(s.overlap)
    root = vectors @ np.diag(np.sqrt(values)) @ vectors.T
    weights = ((root @ s.localized)**2).reshape(n, s.b, n).sum(axis=1)
    assert np.array_equal(np.argmax(weights, axis=0), np.arange(n))

    s.full = full
    s.local = [domain_exchange(s, s.localized, range(n), w, w, w) for w in WIDTHS]
    errors[n] = np.array([energy(s, k) - energy(s, full) for k in s.local])
    print(f"n={n}: N={n*s.b}, O={n}, X={n*s.x}, gap {s.gap:.2f} eV")

# Error per added molecule, free of chain ends, and the domain it calls for.
added, found = {}, {}
for short, long in ((12, 18), (18, 24)):
    added[long] = (long * errors[long] - short * errors[short]) / (long - short)
    too_large = np.flatnonzero(np.abs(added[long]) >= TARGET)
    found[long] = int(too_large[-1]) + 1 if len(too_large) else 0
    assert found[long] < len(WIDTHS)
# The total error grows linearly, and the domain does not grow with the chain.
assert np.allclose(added[18], added[24], rtol=0.05, atol=0.05 * TARGET)
m = found[24]
assert found[18] == m and 2 * m + 1 < 18
print("domain error in meV per added molecule, chain 12 to 18 and 18 to 24:")
for w in WIDTHS:
    print(f"half-width {w}: {added[18][w]*1e3:.4f} and {added[24][w]*1e3:.4f}")
print(f"smallest sufficient half-width: {found[18]} and {found[24]}")
print(f"mean error at half-width {m}, meV/molecule: "
      + ", ".join(f"n={n} {errors[n][m]*1e3:.4f}" for n in LENGTHS))

# Tests on the shortest chain.
s, n = systems[12], 12
previous = None
for m_fit in range(3):
    # Restricting only the fitting domain: ordered, one-sided errors.
    part = domain_exchange(s, s.localized, range(n), n, n, m_fit)
    assert eigh(s.exact - part, eigvals_only=True)[0] > -1e-7
    if previous is not None:
        assert eigh(part - previous, eigvals_only=True)[0] > -1e-7
    previous = part
# Loss of exchange equals the Coulomb self-energy of the residual.
i, fit = 6, window(6, 1, n, s.x)
v = np.dot(s.ints, s.localized[:, i])
c_full = np.linalg.solve(s.metric, v)
c_part = np.zeros_like(c_full)
c_part[fit] = np.linalg.solve(s.metric[fit, fit], v[fit])
residual = c_full - c_part
loss = v.T @ c_full - v[fit].T @ c_part[fit]
assert np.allclose(loss, residual.T @ s.metric @ residual, atol=1e-7)
assert np.max(np.abs(loss)) > 1e-5
# Separate effect of each truncation at the half-width found.
split = []
for widths in [(m, n, n), (n, m, n), (n, n, m)]:
    part = domain_exchange(s, s.localized, range(n), *widths)
    split.append((energy(s, part) - energy(s, s.full)) * 1e3)
assert split[2] > -1e-3
print(f"n=12, m={m}, one truncation at a time, meV/molecule: "
      f"support {split[0]:.5f}, rows {split[1]:.5f}, fit {split[2]:.5f}")
# Canonical orbitals: leaving out one end molecule already fails.
part = domain_exchange(s, s.canonical, [6] * n, 5, 5, 5)
end_error = energy(s, part) - energy(s, s.full)
assert abs(end_error) > 100 * TARGET
print(f"n=12, canonical, one end molecule left out: "
      f"error {end_error:.4f} eV/molecule")

# The longest chain: fitting error, decay and canonical failure.
s = systems[24]
print(f"n=24 exchange energy, four-index {energy(s, s.exact):.5f} eV/molecule")
print(f"n=24 exchange energy, full fit   {energy(s, s.full):.5f} eV/molecule")
print(f"n=24 full-fit error {fit_error*1e3:.4f} meV/molecule")
print(f"n=24, m={m}: largest error of a K element "
      f"{np.max(np.abs(s.local[m] - s.full))*EV*1e3:.3f} meV")
tail = [weights[12, 12]] + [(weights[12 - d, 12] + weights[12 + d, 12]) / 2
                            for d in range(1, 5)]
assert all(tail[d + 1] < 0.5 * tail[d] for d in range(4))
print("orbital weight on one molecule at distance 0..4 cells: "
      + ", ".join(f"{w:.2e}" for w in tail))
delocalized = domain_exchange(s, s.canonical, [12] * 24, m, m, m)
canonical_error = energy(s, delocalized) - energy(s, s.full)
assert abs(canonical_error) > 100 * TARGET
print(f"n=24, canonical orbitals, same m: error {canonical_error:.3f} eV/molecule")

# Costs that follow from the domains found.
b, x, D = s.b, s.x, 2 * m + 1
print(f"per molecule: b={b} basis functions, x={x} fitting functions; D={D}")
print("multiplications: half-transformation, factorization, solve, assembly")
for n in (18, 24):
    for name, counts in (("canonical", canonical_counts(n, b, x)),
                         ("local", local_counts(n, b, x, found[n]))):
        print(f"n={n} {name}: " + ", ".join(f"{c:.3e}" for c in counts)
              + f"; total {counts.sum():.3e}")
exponents = []
for f in (lambda n: canonical_counts(n, b, x),
          lambda n: local_counts(n, b, x, found[n])):
    exponents.append(np.log(f(24).sum() / f(18).sum()) / np.log(24 / 18))
assert exponents[1] < 1.5
print(f"growth exponent of total, n=18 to 24: canonical {exponents[0]:.2f}, "
      f"local {exponents[1]:.2f} (above 1 because of chain ends)")
ratio = canonical_counts(24, b, x).sum() / local_counts(24, b, x, m).sum()
print(f"n=24 cost ratio canonical/local, first build: {ratio:.2f}")
keep = [0, 2, 3]
ratio = (canonical_counts(24, b, x)[keep].sum()
         / local_counts(24, b, x, m)[keep].sum())
print(f"n=24 cost ratio canonical/local, stored factors: {ratio:.2f}")

# Break-even length: bulk estimate against the sum with chain ends.
a, f = 2 * b * b * x + b * x * x / 2, x**3 / 6
estimate = brentq(lambda n: a * n**3 + f * n**2 - (a + f) * D**3, 0.1, 100 * D)
direct = next(n for n in range(2, 1000) if local_counts(n, b, x, m).sum()
              < canonical_counts(n, b, x).sum())
assert 0.5 * estimate < direct < estimate + 1
print(f"first-build break-even: estimate {estimate:.1f} molecules, "
      f"with chain ends {direct} molecules")

# Effect of a gap on the domain size: half-filled tight-binding chains.
gapped = [model_domain(cells, 0.4) for cells in (60, 120)]
metal = [model_domain(cells, 1.0) for cells in (60, 120)]
assert gapped[0] == gapped[1] and metal[1] > 1.5 * metal[0]
print("tight-binding sites holding all but 1e-4 of an orbital, 120 and 240 sites:")
print(f"hopping ratio 0.4 (gapped): {gapped[0]} and {gapped[1]} sites")
print(f"hopping ratio 1.0 (metallic): {metal[0]} and {metal[1]} sites")
print("success")
```

Printed output:

```
H2 bond length 0.75 angstrom, repeat distance 2.20 angstrom
target domain error 0.10 meV per added molecule
n=12: N=48, O=12, X=552, gap 17.57 eV
n=18: N=72, O=18, X=828, gap 17.42 eV
n=24: N=96, O=24, X=1104, gap 17.35 eV
domain error in meV per added molecule, chain 12 to 18 and 18 to 24:
half-width 0: -1975.3840 and -1975.3817
half-width 1: 10.4682 and 10.4682
half-width 2: -1.7073 and -1.7073
half-width 3: 0.1241 and 0.1241
half-width 4: -0.0342 and -0.0342
half-width 5: 0.0010 and 0.0010
smallest sufficient half-width: 4 and 4
mean error at half-width 4, meV/molecule: n=12 -0.0230, n=18 -0.0267, n=24 -0.0286
n=12, m=4, one truncation at a time, meV/molecule: support -0.02813, rows -0.00096, fit 0.00100
n=12, canonical, one end molecule left out: error 1.4020 eV/molecule
n=24 exchange energy, four-index -17.97607 eV/molecule
n=24 exchange energy, full fit   -17.97601 eV/molecule
n=24 full-fit error 0.0540 meV/molecule
n=24, m=4: largest error of a K element 1.996 meV
orbital weight on one molecule at distance 0..4 cells: 9.81e-01, 9.14e-03, 3.59e-04, 1.99e-05, 1.77e-06
n=24, canonical orbitals, same m: error 11.137 eV/molecule
per molecule: b=4 basis functions, x=46 fitting functions; D=9
multiplications: half-transformation, factorization, solve, assembly
n=18 canonical: 7.726e+07, 9.461e+07, 4.437e+08, 7.726e+07; total 6.929e+08
n=18 local: 7.126e+06, 1.571e+08, 4.087e+07, 7.126e+06; total 2.122e+08
n=24 canonical: 2.442e+08, 2.243e+08, 1.403e+09, 2.442e+08; total 2.115e+09
n=24 local: 1.035e+07, 2.280e+08, 5.933e+07, 1.035e+07; total 3.080e+08
growth exponent of total, n=18 to 24: canonical 3.88, local 1.30 (above 1 because of chain ends)
n=24 cost ratio canonical/local, first build: 6.87
n=24 cost ratio canonical/local, stored factors: 23.63
first-build break-even: estimate 13.2 molecules, with chain ends 11 molecules
tight-binding sites holding all but 1e-4 of an orbital, 120 and 240 sites:
hopping ratio 0.4 (gapped): 10 and 10 sites
hopping ratio 1.0 (metallic): 103 and 194 sites
success
```
